# The Sum Rule for Rate-Constant Sensitivities of a Transient Surface Coverage

## The clock hidden in a set of rate constants

During one half-cycle of atomic layer deposition, a surface is exposed to a precursor for a set time. The uptake depends on the exposure time and on the rate constants of adsorption, desorption and surface reaction. When these constants are inferred from measured uptakes, or when slow and fast events are rescaled in an atomistic simulation, one asks how strongly the coverage responds to each of them. The responses are not independent. Rate constants carry the unit of inverse time, so multiplying all of them by one factor has the same effect as lengthening the exposure by that factor.

### Assumptions and the scaling law

Let $\theta=(\theta_1,\theta_2,\dots)$ be the coverages, as fractions of surface sites. They obey

$$\frac{d\theta}{dt}=f(\theta;k)=\sum_j k_j\,\nu_j\,r_j(\theta),\qquad \theta(0)=\theta^0. \tag{1}$$

Here $k_j$ is the rate constant of process $j$ in 1/s, the vector $\nu_j$ holds the coverage changes it causes, and $r_j$ is a smooth dimensionless function. Three conditions are imposed: the $k_j$ do not change in time; the $r_j$ contain neither time nor any rate constant; and $\theta^0$ stays the same when the $k_j$ are varied. Forward and reverse processes count separately. An adsorption constant includes the gas flux, so the pressure must be constant.

For a number $\lambda>0$ define $\varphi(t)=\theta(\lambda t;k)$. By the chain rule,

$$\frac{d\varphi}{dt}=\lambda f(\varphi;k)=\sum_j(\lambda k_j)\nu_j r_j(\varphi)=f(\varphi;\lambda k),\qquad \varphi(0)=\theta^0. \tag{2}$$

This is the initial-value problem solved by $\theta(t;\lambda k)$. Because $f$ is smooth, the solution is unique, and therefore

$$\theta(t;\lambda k)=\theta(\lambda t;k). \tag{3}$$

### The sum rule

Differentiate (3) with respect to $\lambda$ and set $\lambda=1$. On the left each argument $\lambda k_j$ contributes $k_j\,\partial\theta/\partial k_j$; on the right the argument $\lambda t$ contributes $t\,\partial\theta/\partial t$:

$$\sum_j k_j\frac{\partial\theta_i}{\partial k_j}=t\frac{\partial\theta_i}{\partial t}=t f_i. \tag{4}$$

Define the logarithmic sensitivities $S_j=\partial\ln\theta_i/\partial\ln k_j$ at fixed $t$, and $S_t=\partial\ln\theta_i/\partial\ln t$ at fixed $k$. Since $\partial\ln\theta_i/\partial\ln k_j=(k_j/\theta_i)\,\partial\theta_i/\partial k_j$, dividing (4) by $\theta_i>0$ gives

$$\sum_j S_j=S_t=\frac{t f_i(\theta(t);k)}{\theta_i(t)}. \tag{5}$$

Any positive smooth function of the coverages, such as the total metal uptake, also obeys (3), and hence the first equality in (5).

The equations for the sensitivities show the same result from another side. Let $s_j=\partial\theta/\partial\ln k_j$ and let $J=\partial f/\partial\theta$. Differentiating (1) with respect to $\ln k_j$ gives an indirect term through $\theta$ and a direct term:

$$\frac{ds_j}{dt}=Js_j+k_j\nu_jr_j,\qquad s_j(0)=0. \tag{6}$$

Summed over $j$, the direct terms make up $f$, so $w=\sum_js_j$ obeys $dw/dt=Jw+f$ with $w(0)=0$. The vector $tf$ also vanishes at $t=0$. Along a solution $df/dt=J\,d\theta/dt=Jf$, so $d(tf)/dt=f+J(tf)$. Both vectors solve the same linear problem and are equal, which is (4). The zero start in (6) is where the fixed initial coverage enters.

### A case in closed form

For reversible adsorption on an empty surface, $d\theta/dt=k_a(1-\theta)-k_d\theta$. With $K=k_a+k_d$ and $x=Kt$, the solution is $\theta=(k_a/K)(1-e^{-x})$, so

$$\ln\theta=\ln k_a-\ln K+\ln(1-e^{-x}). \tag{7}$$

The needed derivatives are $\partial\ln K/\partial\ln k_a=k_a/K$, $\partial x/\partial\ln k_a=k_at$ and $d\ln(1-e^{-x})/dx=1/(e^x-1)$. Using $1-k_a/K=k_d/K$, and repeating the steps for $k_d$,

$$S_a=\frac{k_d}{K}+\frac{k_at}{e^x-1},\qquad S_d=-\frac{k_d}{K}+\frac{k_dt}{e^x-1},\qquad S_a+S_d=\frac{x}{e^x-1}. \tag{8}$$

Direct differentiation gives $t\dot\theta/\theta=xe^{-x}/(1-e^{-x})=x/(e^x-1)$, in agreement with (5). For $x\to0$ the coverage grows as $k_at$, and $S_a\to1$, $S_d\to0$. For $x\to\infty$ the sum vanishes, but $S_a\to k_d/K$ and $S_d\to-k_d/K$: equilibrium depends on the ratio of the constants and not on their common scale.

### A precursor dose with four processes

Consider trimethylaluminium on an NH$_x$-covered surface, the metal half-cycle of AlN deposition. Let $A$ be the coverage of intact adsorbed molecules (adducts), $B$ that of AlMe$_2$ groups left after loss of one methane, and $C$ the fraction of sites covered by bridged aluminium, which occupies two sites per atom. The free fraction is $v=1-A-B-C$. In mean field, where neighbouring sites are taken as uncorrelated,

$$\begin{aligned}\dot A&=k_av-(k_d+k_r)A,\\ \dot B&=k_rA-k_bBv,\\ \dot C&=2k_bBv.\end{aligned} \tag{9}$$

The subscripts denote adsorption, desorption, methane loss (reaction) and bridging. The aluminium uptake per site is $u=A+B+C/2$.

The parameters are rough model values: 620 K, 10 mTorr, 5 sites/nm$^2$, sticking probability 0.002 on the empty surface, and an exposure of 0.2 s. The kinetic flux $P/\sqrt{2\pi mk_BT}$, with a molecular mass of 72 u, is $1.66\times10^4$ nm$^{-2}$ s$^{-1}$, so $k_a=0.002\times1.66\times10^4/5=6.65$ s$^{-1}$. The other constants are $10^{13}\,\mathrm{s^{-1}}\,e^{-E/k_BT}$ with $E=1.40$, 1.35 and 1.50 eV, which gives $k_d=41.7$, $k_r=106.2$ and $k_b=6.41$ s$^{-1}$.

Integrating (9) from an empty surface with an adaptive Runge–Kutta method gives $A=0.0133$, $B=0.3942$, $C=0.3119$ at the end of the dose. The uptake is $u=0.563$ per site, or 2.82 Al/nm$^2$. The sensitivities follow from central differences, with each $\ln k_j$ shifted by $\pm0.001$:

| | $S_a$ | $S_d$ | $S_r$ | $S_b$ | Sum |
|---|---|---|---|---|---|
| $A$ | −0.145 | 0.026 | −1.093 | −0.223 | −1.434 |
| $B$ | 0.709 | −0.204 | 0.204 | −0.354 | 0.355 |
| $C$ | 0.181 | −0.044 | 0.106 | 0.668 | 0.910 |
| $u$ | 0.543 | −0.155 | 0.146 | −0.068 | 0.466 |

The right side of (5) needs no varied constants. For $B$ the slope at the end is $0.699$ s$^{-1}$, so $S_t=0.2\times0.699/0.394=0.355$. For the uptake, $\dot u=-0.095+0.699+1.419/2=1.313$ s$^{-1}$ and $S_t=0.2\times1.313/0.563=0.466$. Both equal the sums in the table.

If the sticking probability does not depend on pressure, $k_a\propto P$ and the sensitivity to pressure is $S_a$ alone. For the uptake it is 0.543, against 0.466 for time. A longer dose and a dose at higher pressure are therefore not equivalent here, even at equal $Pt$: time also advances the three processes that the pressure does not drive, and their sensitivities sum to $-0.077$.

### Early times, a maximum, and saturation

Soon after the start $v\approx1$. Integrating (9) in succession gives the leading terms

$$A\approx k_at,\qquad B\approx\tfrac12k_ak_rt^2,\qquad C\approx\tfrac13k_ak_rk_bt^3. \tag{10}$$

The sums are 1, 2 and 3, the number of processes that must act in succession to form each species.

At a maximum of a coverage in time, $f_i=0$ and the sum vanishes. The adduct coverage peaks at 23.4 ms with $A=0.0395$. Its sensitivities there are 0.905, −0.238, −0.664 and −0.002, in the order of the table. They add to zero within rounding, although three of them are far from zero.

Late in the dose $A$ and $v$ tend to zero. Linearized about a final state with AlMe$_2$ coverage $B_\infty$, their equations are $\dot v=-(k_a+k_bB_\infty)v+k_dA$ and $\dot A=k_av-(k_d+k_r)A$. The matrix of this system has negative trace and the positive determinant $k_ak_r+k_bB_\infty(k_d+k_r)$, so both quantities decay exponentially. Every rate in (9) then decays exponentially too, $tf\to0$, and the sums for $B$ and $C$ vanish. After 2 s, $B=0.478$ and $C=0.522$. The sensitivities of $B$ are 0.514, −0.152, 0.129 and −0.491, with a sum of about $2\times10^{-6}$.

An approximate formula shows which ratio matters. If adducts are short-lived and few, set $\dot A\approx0$, so that $A\approx k_av/(k_d+k_r)$. Then $k_rA\approx k_ev$ with

$$k_e=\frac{k_ak_r}{k_d+k_r}. \tag{11}$$

Neglecting $A$ in the site balance, $\dot B=(k_e-k_bB)v$ and $\dot v=-(k_e+k_bB)v$. Dividing the second by the first removes time. Integration from $v=1$, $B=0$ to $v=0$, $B=B_\infty$ gives, with $\beta=k_bB_\infty/k_e$,

$$1=\int_0^{B_\infty}\frac{k_e+k_bB}{k_e-k_bB}\,dB=\frac{k_e}{k_b}\left[-\beta-2\ln(1-\beta)\right]. \tag{12}$$

The integrand was written as $-1+2k_e/(k_e-k_bB)$. In this approximation $B_\infty$ depends on $k_e/k_b$ alone. Here $k_e=6.65\times106.2/147.9=4.77$ s$^{-1}$ and $k_b/k_e=1.343$. Equation (12) then gives $\beta\approx0.627$ and $B_\infty\approx0.47$, close to the 0.478 of the full model.

For inference, this means that saturated coverages carry information on ratios of rate constants but none on their common factor. Transient data do fix that factor, but only as well as the exposure time is known. If the true time is $(1+\epsilon)$ times the recorded one, (3) shows that constants larger by $(1+\epsilon)$ reproduce the data equally well.

### What counts as a rate constant

Suppose desorption is described by an equilibrium constant $K_{eq}=k_a/k_d$, and $k_a$, $K_{eq}$, $k_r$, $k_b$ are the independent parameters. Now $\ln k_d=\ln k_a-\ln K_{eq}$. Varying $k_a$ at fixed $K_{eq}$ gives $S_a+S_d$, and varying $K_{eq}$ gives $-S_d$. For $B$ these are 0.505 and 0.204. The ratio $K_{eq}$ has no time unit and is unchanged when all rates are scaled, so it stays out of the sum: $0.505+0.204-0.354=0.355$, where the second term is $S_r$. That $S_r$ and $-S_d$ are close follows from the short adduct lifetime, as shown below; their agreement to three digits is an accident of this exposure time.

### When the start or the pressure depends on the rates

If $\theta^0$ depends on the rate constants, differentiation adds a term to (5):

$$\sum_jS_j=S_t+\frac1{\theta_i}\sum_m\frac{\partial\theta_i(t)}{\partial\theta_m^0}\sum_jk_j\frac{\partial\theta_m^0}{\partial k_j}. \tag{13}$$

The term vanishes if the start depends on ratios of constants alone, as an equilibrium does. It generally does not vanish if the start was made by earlier steps of fixed duration. Scaling the whole sequence, with step durations $\tau_m$, then gives

$$\sum_jS_j=\sum_m\frac{\partial\ln\theta_i}{\partial\ln\tau_m}. \tag{14}$$

Take a dose of 0.1 s, a purge of 0.5 s with $k_a=0$, and a second dose of 0.1 s. The sensitivities of the final uptake to the three durations are 0.234, −0.057 and 0.187. Their sum, 0.363, equals the sum over rate constants; the last dose alone would account for about half of it. The negative purge term comes from bridging. Adducts live about $1/(k_d+k_r)=7$ ms, so they are gone long before the purge ends. Bridging continues, leaves the aluminium count unchanged and uses up free sites needed by the second dose.

A changing gas pressure also breaks the rule. Let $p$ be the partial pressure of the precursor divided by its supply value, in a well-mixed gap renewed at rate $k_g$. At full pressure the gap holds $n_0$ molecules per surface area, above $N_s$ sites per area. Molecule balance gives $n_0\dot p=k_gn_0(1-p)-N_s(k_apv-k_dA)$, or

$$\dot p=k_g(1-p)-\kappa(k_apv-k_dA),\qquad \kappa=N_s/n_0,\quad p(0)=0, \tag{15}$$

while $k_av$ in (9) becomes $k_apv$. Equation (15) again has the form (1), so the rule returns once $k_g$ is included. For a 20 mm gap, $n_0=3.115$ nm$^{-2}$ and $\kappa=5/3.115=1.605$. With a renewal time of 10 ms, the four surface sensitivities of the uptake sum to 0.488, while $S_t=0.541$. The missing 0.053 is the sensitivity to $k_g$. Gas filling and depletion thus make the four-constant sum about 10% too small relative to $S_t$.

### Atomistic simulation

The mean-field form is not essential. In a lattice model, the probabilities $P$ of all surface configurations obey the master equation $dP/dt=\sum_jk_jW_jP$, where the matrices $W_j$ contain no rate constants. This has the form (1). For a fixed initial distribution, average coverages, which kinetic Monte Carlo samples, therefore obey (5) with all spatial correlations included.

A ring of six sites has $4^6=4096$ configurations, few enough to evolve $P$ directly with a matrix exponential. Bridging proceeds at rate $k_b/2$ towards each free neighbour, which matches (9) when correlations are absent. The ring gives $B=0.391$ and a sensitivity sum of 0.342, equal to its own $S_t$; the mean-field values were 0.394 and 0.355. Correlations change the sensitivities but not the rule.

Multiplying all event rates by one factor leaves the probabilities of the next event unchanged and divides the mean waiting times by that factor. It rescales the clock and saves no events. Slowing only selected fast events changes the coverages, and (5) links the size of this change to the other sensitivities. If desorption and methane loss are both slowed by a factor $q$, (5) gives to first order

$$\Delta\ln\theta_i\approx-(S_d+S_r)\ln q=-(S_t-S_a-S_b)\ln q. \tag{16}$$

Equation (11) explains why this change can be small: $k_e$ does not change when $k_d$ and $k_r$ share a factor, so $S_d+S_r\approx0$ for $B$ as long as adducts are few and the exposure lasts many adduct lifetimes. Early in the dose this fails: by (10) the sum tends to 1 as $t\to0$, and it is still 0.14 at 50 ms. In the mean-field model the sum is −0.0005 at 0.2 s. So close a cancellation is an accident of this exposure time: after 2 s the sum for $B$ is −0.023, and for $C$ at 0.2 s it is 0.061. For $q=2$, (16) predicts a change in $\ln B$ of $+0.0003$, while the full solution gives $-0.0023$. The first-order term is so close to zero that higher orders decide even the sign, yet $B$ changes by only 0.2%. The adduct coverage is not protected in this way: its $S_d+S_r$ is −1.07. Nor does this slowing save many events: an adduct still desorbs with probability $k_d/(k_d+k_r)$, so about as many molecules adsorb and desorb as before. Fewer desorption events per bound group require a smaller $k_d/k_r$, which at fixed $k_a$ changes $k_e$.

### The model beside a real process

Thermal AlN deposition from trimethylaluminium and ammonia is run at several hundred degrees Celsius, and 620 K (347 °C) lies in that regime. The barriers and the sticking probability are chosen values, not computed or measured ones, so the uptake of 2.8 Al/nm$^2$ is a property of the model. With other parameters held fixed, raising the bridging barrier by 0.05 eV lowers $C$ by 51% and raises $B$ by 27%, but changes the uptake by only 5%. With surface and gas 5 K warmer, at the same pressure and sticking, there is 17% more $C$ and 2% less uptake. The gas effects of (15) lower the uptake by 5%, and the ring correlations by 0.1%. An error in the bridging barrier thus affects the split between $B$ and $C$ far more than the total. The total depends more on the sticking probability, which enters through $k_a$ with $S_a=0.543$, and on the other two barriers: raising the desorption barrier by 0.05 eV increases the uptake by 10%, and raising the methane-loss barrier by the same amount lowers it by 18%. Precursor decomposition, which can matter at such temperatures, is left out and not sized here. As a further process with a constant rate constant it would add a term to the sum in (5) and leave the rule intact. In a real reactor the pressure at the surface can also change during the dose, through valve opening, depletion and transport into deep features; the rates of these processes must then be counted as well.
